**Potential step of one Ga and one As plane in Ge(001)**

The program examines the linear-response step ΔV = e/(2aε₀ε), where a is the cubic lattice constant and ε the static dielectric constant; for rough Ge values it prints +0.999 V for Ga then As, and −0.999 V for the swapped order. It counts the atoms of the cubic cell and asserts that the (001) planes are equally filled and equally spaced. In a self-consistent tight-binding model with round parameters, it asserts that the step at small charge agrees within 2% with the value from the bulk dielectric constant, with and without a short-range shift on the substituted atoms. The output shows 1.370 V per unit charge against a predicted 1.368 V, while the shift changes the jump between the planes from 1.906 to 0.050 V per unit charge. At full charge the program asserts that swapping the planes reverses the model step within 10⁻⁶ V, and that this reversal fails in a host without inversion symmetry. For undoped Ge at 300 K it also computes the semiclassical carrier accumulation, and asserts that the field formula agrees with direct integration of Poisson's equation within 0.1%. The printed confinement energies are rough estimates that assume a constant field and, for the holes, an average mass. They exceed the semiclassical filling depths, which indicates that this accumulation is overestimated.

## Verification by program

```python
"""Potential step of one Ga plane and one As plane placed in Ge(001).

Result under test: the potential above the pair minus that below it is
+e/(2 a eps0 eps) with Ga below As, and changes sign when the planes are swapped.
a: cubic lattice constant; eps: static dielectric constant of the host.
strength: change of nuclear charge in units of e (+1: Ga then As; -1: swapped).
The tight-binding crystal is a model with round parameters. It tests the
screening argument and is not a prediction for Ge.
Lengths in nm, energies in eV, potentials in V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gamma

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9           # V nm
HBAR2_2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
a = 0.566          # rough value for Ge
eps_ge = 16.0      # rough value for Ge
gap_ge = 0.66      # rough value for Ge at 300 K
temperature = 300.0
kT = const.k * temperature / const.e

# ---- plane density and spacing counted from the atoms of the cubic cell
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
atoms = np.vstack([fcc, fcc + 1]) % 4                   # units of a/4
heights, counts = np.unique(atoms[:, 2], return_counts=True)
assert np.all(counts == counts[0]) and np.all(np.diff(heights) == 1)
density = counts[0] / a**2                              # atoms per nm^2
spacing = a / len(heights)
bare_step = E_OVER_EPS0 * density * spacing
step = E_OVER_EPS0 / (2 * a * eps_ge)
assert abs(bare_step / eps_ge - step) < 1e-12

# ---- model crystal: sp3 orbitals, nearest-neighbour hopping
E_S, E_P = -7.6, 0.0
V_SS, V_SP, V_PP, V_PI = -1.7, 1.8, 2.8, -0.8
U_SHORT = 5.0      # short-range Coulomb term, electrons and core charges


def hopping(signs):
    u = np.array(signs) / np.sqrt(3)
    t = np.zeros((4, 4))
    t[0, 0] = V_SS
    t[0, 1:] = V_SP * u
    t[1:, 0] = -V_SP * u
    t[1:, 1:] = np.outer(u, u) * (V_PP - V_PI) + np.eye(3) * V_PI
    return t


# bonds from a plane to the next higher plane, for even and odd planes
UP_BONDS = [[(np.array(s) * a / 4, hopping(s)) for s in pair]
            for pair in ([(1, 1, 1), (-1, -1, 1)],
                         [(1, -1, 1), (-1, 1, 1)])]


def hamiltonian(k, planes):
    h = np.zeros((planes, 4, planes, 4), complex)
    blocks = [sum(np.exp(1j * (k @ d)) * t for d, t in bonds)
              for bonds in UP_BONDS]
    for i in range(planes):
        j = (i + 1) % planes
        h[i, :, j, :] += blocks[i % 2]
        h[j, :, i, :] += blocks[i % 2].conj().T
        h[i, :, i, :] += np.diag([E_S, E_P, E_P, E_P])
    return h.reshape(4 * planes, 4 * planes)


# in-plane mesh (6 x 6, reduced by the two vertical mirror planes)
fractions = np.array([1, 3, 5]) / 12
IN_PLANE = [2 * np.pi / a * np.array([p + q, p - q, 0.0])
            for p in fractions for q in fractions]


def bulk_dielectric_constant(kz_points=48):
    """Interband formula; position elements come from dH/dkz."""
    total, top, bottom = 0.0, -np.inf, np.inf
    h = 1e-4
    dz = np.array([0, 0, h])
    for k_par in IN_PLANE:
        for m in range(kz_points):
            k = k_par + np.array([0, 0, 4 * np.pi / a * (m + 0.5) / kz_points])
            energy, c = np.linalg.eigh(hamiltonian(k, 2))
            slope = (hamiltonian(k + dz, 2) - hamiltonian(k - dz, 2)) / (2 * h)
            element = c[:, :4].conj().T @ slope @ c[:, 4:]
            diff = energy[None, 4:] - energy[:4, None]
            total += 4 * np.sum(np.abs(element)**2 / diff**3)
            top, bottom = max(top, energy[3]), min(bottom, energy[4])
    total /= len(IN_PLANE) * kz_points
    return 1 + E_OVER_EPS0 * total / (a**3 / 4), bottom - top


def model_crystal(planes, strength, core=0.0, host_asymmetry=0.0):
    """Self-consistent periodic crystal with one charged pair of planes.

    core: extra short-range site shift per unit of nuclear charge change.
    host_asymmetry: alternating site energy that removes inversion symmetry.
    Returns step, potential at the planes, and gap over the mesh.
    """
    change = np.zeros(planes)
    change[0], change[1] = -strength, strength
    nuclear = 4 + change
    fixed = -core * change + host_asymmetry * (-1.0)**np.arange(planes)
    # potential of charged sheets, periodic and with zero mean
    q = 2 * np.pi * np.arange(1, planes) / planes
    index = np.subtract.outer(np.arange(planes), np.arange(planes))
    sheet = sum(np.cos(x * index) / (4 * np.sin(x / 2)**2) for x in q)
    sheet *= bare_step / planes
    coulomb = sheet + U_SHORT * np.eye(planes)
    kz = np.array([0, 0, 0.25 * 2 * np.pi / (planes * spacing)])
    h_list = [hamiltonian(k + kz, planes) for k in IN_PLANE]
    site = np.zeros(planes)
    filled = 2 * planes
    residual = np.inf
    for _ in range(60):
        number = np.zeros(planes)
        response = np.zeros((planes, planes))
        top, bottom = -np.inf, np.inf
        for h0 in h_list:
            energy, c = np.linalg.eigh(h0 + np.diag(np.repeat(site, 4)))
            c = c.reshape(planes, 4, 4 * planes)
            occ, emp = c[:, :, :filled], c[:, :, filled:]
            number += 2 * np.sum(np.abs(occ)**2, axis=(1, 2))
            m = (occ.conj().transpose(0, 2, 1) @ emp).reshape(planes, -1)
            diff = (energy[:filled, None] - energy[None, filled:]).ravel()
            response += 4 * ((m / diff) @ m.conj().T).real
            top = max(top, energy[filled - 1])
            bottom = min(bottom, energy[filled])
        number /= len(h_list)
        response /= len(h_list)
        error = coulomb @ (number - nuclear) + fixed - site
        residual = np.max(np.abs(error))
        if residual < 1e-8:
            break
        move = np.linalg.solve(np.eye(planes) - coulomb @ response, error)
        site = site + move * min(1.0, 2.0 / np.max(np.abs(move)))
    assert residual < 1e-8, "self-consistency not reached"
    phi = sheet @ (nuclear - number)
    m = planes // 2
    # periodicity forces a uniform field that cancels the step over one cell
    slope = (phi[m + 2] - phi[m - 2] + phi[m + 3] - phi[m - 1]) / 8
    return -planes * slope, phi, bottom - top


eps_model, gap_model = bulk_dielectric_constant()
predicted = bare_step / eps_model
small = 0.05
step_small, phi_small, _ = model_crystal(32, small)
step_core, phi_core, _ = model_crystal(32, small, core=2.0)
# 2 %: finite cell length and finite sampling along z
assert abs(step_small / small / predicted - 1) < 0.02
assert abs(step_core / small / predicted - 1) < 0.02
jump_small = (phi_small[1] - phi_small[0]) / small
jump_core = (phi_core[1] - phi_core[0]) / small
assert abs(jump_core - jump_small) > 0.02 * predicted   # profile does change

step_full, _, gap_full = model_crystal(32, 1.0)
step_swap, _, _ = model_crystal(32, -1.0)
assert step_full > 0 and abs(step_full + step_swap) < 1e-6
control_plus, _, _ = model_crystal(16, 1.0, host_asymmetry=1.0)
control_minus, _, _ = model_crystal(16, -1.0, host_asymmetry=1.0)
assert abs(control_plus + control_minus) > 1e-4         # no exact reversal

# ---- carriers drawn to the layer in undoped Ge, semiclassical
m_long, m_trans, m_heavy, m_light = 1.6, 0.08, 0.33, 0.043  # rough values
m_dos_e = (4**2 * m_long * m_trans**2)**(1 / 3)
m_dos_h = (m_heavy**1.5 + m_light**1.5)**(2 / 3)


def band_density(mass):                                 # nm^-3
    return 2 * (mass * kT / (4 * np.pi * HBAR2_2M))**1.5


def fermi(order, eta):
    t = np.linspace(0, np.sqrt(max(eta, 0) + 40), 2001)
    f = 2 * t**(2 * order + 1) * expit(eta - t**2)
    return np.sum(f) * t[1] / gamma(order + 1)


N_C, N_V = band_density(m_dos_e), band_density(m_dos_h)
eta_c = brentq(lambda x: N_C * fermi(0.5, x)
               - N_V * fermi(0.5, -gap_ge / kT - x), -gap_ge / kT, 0)
eta_v = -gap_ge / kT - eta_c


def net_electrons(u):
    return (N_C * fermi(0.5, eta_c + u / kT)
            - N_V * fermi(0.5, eta_v - u / kT))


def pressure(u):
    return kT * (N_C * fermi(1.5, eta_c + u / kT)
                 + N_V * fermi(1.5, eta_v - u / kT))


def field(u):                                           # V/nm
    return np.sqrt(max(0.0, 2 * E_OVER_EPS0 / eps_ge
                       * (pressure(u) - pressure(0.0))))


bend_e = brentq(lambda u: field(u) - field(u - step), 0, step)
bend_h = step - bend_e
f_int = field(bend_e)
path = solve_ivp(lambda z, y: [-y[1], -E_OVER_EPS0 / eps_ge
                               * net_electrons(y[0])],
                 (0, 2.0), [bend_e, f_int], rtol=1e-8, atol=1e-10)
u_end, f_end = path.y[:, -1]
assert u_end < bend_e and abs(f_end / field(u_end) - 1) < 1e-3
sheet_carriers = eps_ge * f_int / E_OVER_EPS0           # nm^-2
depth_e = eta_c * kT + bend_e
depth_h = eta_v * kT + bend_h
m_z = 1 / (1 / (3 * m_long) + 2 / (3 * m_trans))
AIRY_ZERO = 2.33810741
level_e = AIRY_ZERO * (HBAR2_2M / m_z * f_int**2)**(1 / 3)
level_h = AIRY_ZERO * (HBAR2_2M / m_heavy * f_int**2)**(1 / 3)
mixed = 0.10

print("GE EXAMPLE (rough material values)")
print(f"lattice constant a             {a:.3f} nm")
print(f"dielectric constant            {eps_ge:.1f}")
print(f"band gap                       {gap_ge:.2f} eV")
print(f"temperature                    {temperature:.0f} K")
print(f"e/eps0                         {E_OVER_EPS0:.3f} V nm")
print(f"atoms per plane                {density:.3f} nm^-2")
print(f"atoms per plane                {density*1e14:.3e} cm^-2")
print(f"plane spacing                  {spacing:.4f} nm")
print(f"bare step                      {bare_step:.2f} V")
print(f"screened step, Ga then As      {step:+.3f} V")
print(f"screened step, As then Ga      {-step:+.3f} V")
print(f"exchanged fraction             {mixed:.2f}")
print(f"step with this exchange        {step*(1-2*mixed):.3f} V")
print("MODEL CRYSTAL (round parameters, not Ge)")
print(f"bulk dielectric constant       {eps_model:.3f}")
print(f"bulk gap over the mesh         {gap_model:.2f} eV")
print(f"small charge change            {small:.2f} e")
print(f"bare step / bulk constant      {predicted:.4f} V per e")
print(f"self-consistent step           {step_small/small:.4f} V per e")
print(f"same, with short-range shift   {step_core/small:.4f} V per e")
print(f"jump between the two planes    {jump_small:.3f} V per e")
print(f"same, with short-range shift   {jump_core:.3f} V per e")
print(f"full charge, Ga then As        {step_full:+.4f} V")
print(f"full charge, As then Ga        {step_swap:+.4f} V")
print(f"full / linear step - 1         "
      f"{100*(step_full*small/step_small-1):+.1f} %")
print(f"gap over mesh, full charge     {gap_full:+.2f} eV")
print(f"no-inversion host, Ga then As  {control_plus:+.4f} V")
print(f"no-inversion host, As then Ga  {control_minus:+.4f} V")
print("NEGLECTED EFFECTS IN UNDOPED GE (semiclassical)")
print(f"electron masses long., trans.  {m_long:.2f}, {m_trans:.2f} m0")
print(f"hole masses heavy, light       {m_heavy:.2f}, {m_light:.3f} m0")
print(f"band overlap, step minus gap   {step-gap_ge:.3f} eV")
print(f"band bending, As side          {bend_e:.3f} V")
print(f"band bending, Ga side          {bend_h:.3f} V")
print(f"interface field                {f_int*10:.2f} MV/cm")
print(f"carriers on each side          {sheet_carriers*1e14:.2e} cm^-2")
print(f"carriers / atoms per plane     {100*sheet_carriers/density:.2f} %")
print(f"field times plane spacing      {f_int*spacing:.4f} V")
print(f"Fermi level above cond. edge   {depth_e:.3f} eV")
print(f"Fermi level below val. edge    {depth_h:.3f} eV")
print(f"electron mass along z          {m_z:.3f} m0")
print(f"electron confinement energy    {level_e:.3f} eV")
print(f"heavy-hole confinement energy  {level_h:.3f} eV")
print(f"tunnelling length gap/field    {gap_ge/f_int:.2f} nm")
print("OK")
```

Running it gives:

```
GE EXAMPLE (rough material values)
lattice constant a             0.566 nm
dielectric constant            16.0
band gap                       0.66 eV
temperature                    300 K
e/eps0                         18.095 V nm
atoms per plane                6.243 nm^-2
atoms per plane                6.243e+14 cm^-2
plane spacing                  0.1415 nm
bare step                      15.99 V
screened step, Ga then As      +0.999 V
screened step, As then Ga      -0.999 V
exchanged fraction             0.10
step with this exchange        0.799 V
MODEL CRYSTAL (round parameters, not Ge)
bulk dielectric constant       11.682
bulk gap over the mesh         1.52 eV
small charge change            0.05 e
bare step / bulk constant      1.3684 V per e
self-consistent step           1.3697 V per e
same, with short-range shift   1.3699 V per e
jump between the two planes    1.906 V per e
same, with short-range shift   0.050 V per e
full charge, Ga then As        +1.4727 V
full charge, As then Ga        -1.4727 V
full / linear step - 1         +7.5 %
gap over mesh, full charge     +0.63 eV
no-inversion host, Ga then As  +1.5584 V
no-inversion host, As then Ga  -1.4912 V
NEGLECTED EFFECTS IN UNDOPED GE (semiclassical)
electron masses long., trans.  1.60, 0.08 m0
hole masses heavy, light       0.33, 0.043 m0
band overlap, step minus gap   0.339 eV
band bending, As side          0.482 V
band bending, Ga side          0.517 V
interface field                1.24 MV/cm
carriers on each side          1.10e+13 cm^-2
carriers / atoms per plane     1.76 %
field times plane spacing      0.0176 V
Fermi level above cond. edge   0.143 eV
Fermi level below val. edge    0.196 eV
electron mass along z          0.117 m0
electron confinement energy    0.400 eV
heavy-hole confinement energy  0.283 eV
tunnelling length gap/field    5.32 nm
OK
```
